# The resistance-capacitance time constant of high-field ionic conduction in oxide films: verification in Python

```python
"""
Result under test: an oxide film with high-field ionic conduction, perturbed
slightly at fixed thickness, relaxes under current control with
    tau = R*C = eps/(B*i),
inversely proportional to the steady ionic current density i and independent
of the thickness L when films are compared at the same i.
Symbols: E = V/L field, i = 2*I0*sinh(B*E) ionic current density,
eps permittivity, R = L/(B*i) and C = eps/L for unit area,
KAPPA oxide volume formed per unit charge.
Internal units: cm, V, A, s, K. Parameters are rough round values in the
regime of barrier anodising of valve metals for electrolytic capacitors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

NM = 1e-7                       # cm
MV = 1e6                        # V
EPS_R = 10.0
EPS = EPS_R * const.epsilon_0 / 100.0      # F/cm
B = 4.0 / MV                    # cm/V
I0 = 1e-15                      # A/cm2
KAPPA = 6e-5                    # cm3/C
T0 = 300.0                      # K
L_REF = 20 * NM
I_REF = 1e-3                    # A/cm2


def ionic_current(field):
    return 2 * I0 * np.sinh(B * field)


def field_for(current):
    return np.arcsinh(current / (2 * I0)) / B


def tau_formula(current):
    return EPS / (B * current)


def efold_time(net_current, capacitance, v_start, v_span, t_max):
    """Time for the voltage to cover all but 1/e of its way to rest."""
    v_end = brentq(net_current, v_start, v_start + v_span,
                   xtol=1e-14, rtol=1e-14)

    def reached(t, y):
        return (v_end - y[0]) - (v_end - v_start) / np.e
    reached.terminal = True
    run = solve_ivp(lambda t, y: [net_current(y[0]) / capacitance],
                    (0, t_max), [v_start], events=reached, method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=t_max / 50)
    return run.t_events[0][0]


def simulated_tau(thickness, current):
    """Relaxation after a 0.1 percent step of the imposed current."""
    v_start = thickness * field_for(current)
    return efold_time(
        lambda v: 1.001 * current - ionic_current(v / thickness),
        EPS / thickness, v_start, 0.01 * thickness / B,
        5 * tau_formula(current))


# ---- steady state, resistance and capacitance
e_ref = field_for(I_REF)
v_ref = e_ref * L_REF
tau_ref = tau_formula(I_REF)
r_ref = L_REF / (B * I_REF)
c_ref = EPS / L_REF
dv = 1e-4 * L_REF / B
r_numeric = 2 * dv / (ionic_current((v_ref + dv) / L_REF)
                      - ionic_current((v_ref - dv) / L_REF))
assert abs(r_numeric / r_ref - 1) < 1e-6

# at B*E = 1 the high-field resistance formula must fail by tanh(1)
e_low, de = 1 / B, 1e-4 / B
slope_low = (ionic_current(e_low + de) - ionic_current(e_low - de)) / (2 * de)
low_field_ratio = B * ionic_current(e_low) / slope_low
assert abs(low_field_ratio - np.tanh(1.0)) < 1e-6

# ---- relaxation time for several thicknesses and currents
# the finite step of 0.1 percent shifts the e-fold time by a similar fraction
cases = [(10, 1e-3), (20, 1e-3), (100, 1e-3), (20, 1e-4), (20, 1e-6)]
simulated = []
for nm, current in cases:
    t_sim = simulated_tau(nm * NM, current)
    assert abs(t_sim / tau_formula(current) - 1) < 2e-3
    simulated.append(t_sim)

# ---- the same voltage on a film 10 percent thicker
L_THICK = 22 * NM
i_thick = ionic_current(v_ref / L_THICK)
tau_thick = simulated_tau(L_THICK, i_thick)
same_voltage_ratio = tau_thick / simulated[1]
predicted = np.exp(B * v_ref * (1 / L_REF - 1 / L_THICK))
assert abs(same_voltage_ratio / predicted - 1) < 4e-3

# ---- frequency of the impedance arc's maximum
peak = minimize_scalar(
    lambda x: (1 / (1 / r_numeric + 1j * np.exp(x) * c_ref)).imag,
    bounds=(np.log(1e1), np.log(1e7)), method="bounded",
    options={"xatol": 1e-9})
omega_peak = np.exp(peak.x)
assert abs(omega_peak * tau_ref - 1) < 1e-4

# ---- film with uneven static field: slices with different prefactors
N_SLICES = 8
prefactor = I0 * np.exp(np.linspace(-3, 3, N_SLICES))
slice_start = np.log(I_REF / prefactor) / B
slice_end = np.log(1.001 * I_REF / prefactor) / B
slice_width = L_REF / N_SLICES
v_gap = slice_width * np.sum(slice_end - slice_start)


def stack_reached(t, e):
    return slice_width * np.sum(slice_end - e) - v_gap / np.e


stack_reached.terminal = True
stack = solve_ivp(
    lambda t, e: (1.001 * I_REF - prefactor * np.exp(B * e)) / EPS,
    (0, 5 * tau_ref), slice_start, events=stack_reached, method="DOP853",
    rtol=1e-11, atol=1e-6, max_step=0.1 * tau_ref)
tau_stack = stack.t_events[0][0]
field_spread = slice_start.max() - slice_start.min()
assert abs(tau_stack / tau_ref - 1) < 2e-3

# ---- large step: ionic current rises from 0.1 to 0.5 of the final value


def half_current(t, e):
    return ionic_current(e[0]) / I_REF - 0.5


half_current.terminal = True
large = solve_ivp(lambda t, e: [(I_REF - ionic_current(e[0])) / EPS],
                  (0, 10 * tau_ref), [field_for(0.1 * I_REF)],
                  events=half_current, method="DOP853", rtol=1e-11,
                  atol=1e-6, max_step=0.1 * tau_ref)
t_half = large.t_events[0][0]
assert abs(t_half / (tau_ref * np.log(9)) - 1) < 1e-5

# ---- voltage control through a series resistance, two thicknesses
R_SERIES = 10.0                 # ohm cm2
tau_voltage = []
for thickness in (L_REF, 5 * L_REF):
    v0 = thickness * field_for(I_REF)
    source = v0 + R_SERIES * I_REF + 1e-3 * thickness / B
    expected = tau_ref / (1 + thickness / (B * I_REF) / R_SERIES)
    t_sim = efold_time(
        lambda v: (source - v) / R_SERIES - ionic_current(v / thickness),
        EPS / thickness, v0, 0.01 * thickness / B, 5 * expected)
    assert abs(t_sim / expected - 1) < 2e-3
    tau_voltage.append(t_sim)

# ---- impedance with moving thickness, growth effect exaggerated to 0.3
GROWTH_TEST = 0.3
kappa_test = GROWTH_TEST * L_REF / (EPS * e_ref)
amplitude = 0.01 * L_REF / B
worst_impedance_error = 0.0
for omega in np.array([0.5, 1.0, 2.0]) / tau_ref:
    period = 2 * np.pi / omega
    t_settle = np.ceil(80 * tau_ref / period) * period
    times = t_settle + period * np.arange(256) / 256

    def voltage(t):
        return v_ref + amplitude * np.cos(omega * t)

    moving = solve_ivp(
        lambda t, y: [kappa_test * (ionic_current(voltage(t) / y[0]) - I_REF)],
        (0, t_settle + period), [L_REF], t_eval=times, method="DOP853",
        rtol=1e-11, atol=1e-20, max_step=period / 30)
    fields = voltage(times) / moving.y[0]
    phase = np.exp(-1j * omega * times)
    current_wave = 2 * np.mean(ionic_current(fields) * phase)
    charge_wave = 2 * np.mean(EPS * fields * phase)
    z_sim = amplitude / (current_wave + 1j * omega * charge_wave)
    z_formula = ((r_ref + kappa_test * e_ref / (1j * omega))
                 / (1 + 1j * omega * tau_ref))
    error = abs(z_sim / z_formula - 1)
    worst_impedance_error = max(worst_impedance_error, error)
assert worst_impedance_error < 1e-3

growth_fraction = KAPPA * EPS * e_ref / L_REF
f_growth = KAPPA * e_ref / r_ref / (2 * np.pi)
assert growth_fraction < 0.01

# ---- temperature at fixed current, from an activated hopping current
BARRIER = 1.5                   # eV
T_HOT = 360.0
k_ev = const.k / const.e
charge_length = B * k_ev * T0   # charge number times activation length, cm


def hopping_current(field, temperature):
    rest = BARRIER / (k_ev * T0)
    return I0 * np.exp(rest - (BARRIER - charge_length * field)
                       / (k_ev * temperature))


def hopping_tau(temperature):
    e = brentq(lambda x: np.log(hopping_current(x, temperature) / I_REF),
               0, 20 * MV)
    h = 10.0
    slope = (hopping_current(e + h, temperature)
             - hopping_current(e - h, temperature)) / (2 * h)
    return EPS / slope


hot_ratio = hopping_tau(T_HOT) / hopping_tau(T0)
assert abs(hot_ratio - T_HOT / T0) < 1e-5

# ---- electron tunnelling through a triangular barrier, rough estimate
PHI, MASS = 3.0, 0.4            # eV, electron masses


def tunnel_exponent(field):
    f_si = field * 100
    return (4 * np.sqrt(2 * MASS * const.m_e) * (PHI * const.e) ** 1.5
            / (3 * const.hbar * const.e * f_si))


def tunnel_current(field):
    f_si = field * 100
    front = (const.e ** 3 * f_si ** 2
             / (8 * np.pi * const.h * PHI * const.e * MASS))
    return front * np.exp(-tunnel_exponent(field)) * 1e-4


barrier_width = PHI / (e_ref * 100)          # m
action = quad(lambda s: 2 * barrier_width * np.sqrt(
    2 * MASS * const.m_e * PHI * const.e * (1 - s)) / const.hbar, 0, 1)[0]
assert abs(action / tunnel_exponent(e_ref) - 1) < 1e-6
h = 1e-5 * e_ref
tunnel_slope = (tunnel_current(e_ref + h) - tunnel_current(e_ref - h)) / (2*h)
leak_share = tunnel_slope / (B * I_REF)
assert leak_share < 0.01

# ---- curvature of ln(i) against field, fixed to slope B at the reference
CURVATURE = 0.05 / MV ** 2      # cm2/V2
I_LOW = 1e-6


def curved_log(x):
    return B * x - CURVATURE * x ** 2


shift = brentq(lambda x: curved_log(x) - np.log(I_LOW / I_REF), -5 * MV, 0)
curved_slope = (curved_log(shift + 10) - curved_log(shift - 10)) / 20
curved_change = B / curved_slope - 1

# ---- other neglected effects
BREAKDOWN = 10 * MV             # V/cm, rough
C_DOUBLE = 20e-6                # F/cm2, rough
HEAT_TRANSFER = 0.05            # W/(cm2 K), rough
charge_limit = EPS / (B * L_REF * const.e)
heating = I_REF * v_ref / HEAT_TRANSFER

print("INPUTS (rough round values)")
print(f"relative permittivity: {EPS_R:.0f}")
print(f"field coefficient B: {B*MV:.1f} cm/MV")
print(f"current prefactor I0: {I0:.1e} A/cm2")
print(f"oxide volume per charge: {KAPPA:.1e} cm3/C")
print(f"thickness: {L_REF/NM:.0f} nm; temperature: {T0:.0f} K")
print(f"steady ionic current: {I_REF*1e3:.1f} mA/cm2")
print("STEADY STATE AND TIME CONSTANT")
print(f"field: {e_ref/MV:.3f} MV/cm; B*E: {B*e_ref:.2f}")
print(f"film voltage: {v_ref:.2f} V")
print(f"activation length for charge number 3: {charge_length/3/NM:.3f} nm")
print(f"R formula: {r_ref:.2f}, finite difference: {r_numeric:.2f} ohm cm2")
print(f"C: {c_ref*1e6:.4f} uF/cm2")
print(f"tau formula: {tau_ref*1e3:.4f} ms")
print(f"charge i*tau = eps/B: {EPS/B*1e6:.4f} uC/cm2")
print(f"impedance peak frequency: {omega_peak/(2*np.pi):.1f} Hz")
print(f"true R / high-field R at B*E = 1: {low_field_ratio:.4f}")
print("SIMULATED RELAXATION, CURRENT CONTROL")
for (nm, current), t_sim in zip(cases, simulated):
    print(f"L {nm} nm, i {current*1e3:g} mA/cm2: simulated "
          f"{t_sim*1e3:.4f} ms, formula {tau_formula(current)*1e3:.4f} ms")
print(f"same voltage, {L_THICK/NM:.0f} nm: i {i_thick*1e3:.4f} mA/cm2, "
      f"tau {tau_thick*1e3:.3f} ms, ratio {same_voltage_ratio:.2f}")
print(f"uneven film, field spread {field_spread/MV:.2f} MV/cm: "
      f"tau {tau_stack*1e3:.4f} ms")
print(f"large step, 0.1 to 0.5 of final current: {t_half*1e3:.4f} ms")
print(f"voltage control, series resistance {R_SERIES:.0f} ohm cm2: "
      f"{tau_voltage[0]*1e6:.3f} us at 20 nm, "
      f"{tau_voltage[1]*1e6:.3f} us at 100 nm")
print("MOVING THICKNESS")
print(f"growth fraction in impedance test: {GROWTH_TEST:.1f}; "
      f"worst relative error: {worst_impedance_error:.1e}")
print(f"growth fraction kappa*eps*E/L in example: {growth_fraction:.2e}")
print(f"growth rate without dissolution: {KAPPA*I_REF/NM:.2f} nm/s")
print(f"growth branch equals R at: {f_growth:.3f} Hz")
print("NEGLECTED EFFECTS (rough estimates)")
print(f"tunnel barrier {PHI:.1f} eV, mass {MASS:.1f} m_e, "
      f"exponent {action:.2f}")
print(f"tunnel current: {tunnel_current(e_ref):.2e} A/cm2; "
      f"slope relative to ionic slope: {leak_share:.2e}")
print(f"field / rough breakdown field of {BREAKDOWN/MV:.0f} MV/cm: "
      f"{e_ref/BREAKDOWN:.2f}")
print(f"curvature {CURVATURE*MV**2:.2f} cm2/MV2: change of i*tau at "
      f"{I_LOW*1e6:.0f} uA/cm2: {100*curved_change:.2f} %")
print(f"net charge density giving B*(field change) = 1: "
      f"{charge_limit:.2e} cm^-3")
print(f"film C / double-layer C of {C_DOUBLE*1e6:.0f} uF/cm2: "
      f"{c_ref/C_DOUBLE:.4f}")
print(f"Joule heat: {I_REF*v_ref*1e3:.2f} mW/cm2; heat transfer "
      f"{HEAT_TRANSFER:.2f} W/(cm2 K); warming {heating:.2f} K")
print(f"tau change by this warming at fixed i, barrier linear in E: {100*heating/T0:.3f} %")
print(f"tau({T_HOT:.0f} K)/tau({T0:.0f} K) at fixed i, barrier linear in E: {hot_ratio:.4f}")
print("no test failed")
```

It prints:

```
INPUTS (rough round values)
relative permittivity: 10
field coefficient B: 4.0 cm/MV
current prefactor I0: 1.0e-15 A/cm2
oxide volume per charge: 6.0e-05 cm3/C
thickness: 20 nm; temperature: 300 K
steady ionic current: 1.0 mA/cm2
STEADY STATE AND TIME CONSTANT
field: 6.908 MV/cm; B*E: 27.63
film voltage: 13.82 V
activation length for charge number 3: 0.345 nm
R formula: 500.00, finite difference: 500.00 ohm cm2
C: 0.4427 uF/cm2
tau formula: 0.2214 ms
charge i*tau = eps/B: 0.2214 uC/cm2
impedance peak frequency: 719.0 Hz
true R / high-field R at B*E = 1: 0.7616
SIMULATED RELAXATION, CURRENT CONTROL
L 10 nm, i 1 mA/cm2: simulated 0.2212 ms, formula 0.2214 ms
L 20 nm, i 1 mA/cm2: simulated 0.2212 ms, formula 0.2214 ms
L 100 nm, i 1 mA/cm2: simulated 0.2212 ms, formula 0.2214 ms
L 20 nm, i 0.1 mA/cm2: simulated 2.2120 ms, formula 2.2135 ms
L 20 nm, i 0.001 mA/cm2: simulated 221.2034 ms, formula 221.3547 ms
same voltage, 22 nm: i 0.0811 mA/cm2, tau 2.727 ms, ratio 12.33
uneven film, field spread 1.50 MV/cm: tau 0.2212 ms
large step, 0.1 to 0.5 of final current: 0.4864 ms
voltage control, series resistance 10 ohm cm2: 4.340 us at 20 nm, 0.882 us at 100 nm
MOVING THICKNESS
growth fraction in impedance test: 0.3; worst relative error: 6.0e-06
growth fraction kappa*eps*E/L in example: 1.83e-04
growth rate without dissolution: 0.60 nm/s
growth branch equals R at: 0.132 Hz
NEGLECTED EFFECTS (rough estimates)
tunnel barrier 3.0 eV, mass 0.4 m_e, exponent 32.50
tunnel current: 4.72e-07 A/cm2; slope relative to ionic slope: 5.89e-04
field / rough breakdown field of 10 MV/cm: 0.69
curvature 0.05 cm2/MV2: change of i*tau at 1 uA/cm2: -4.06 %
net charge density giving B*(field change) = 1: 6.91e+17 cm^-3
film C / double-layer C of 20 uF/cm2: 0.0221
Joule heat: 13.82 mW/cm2; heat transfer 0.05 W/(cm2 K); warming 0.28 K
tau change by this warming at fixed i, barrier linear in E: 0.092 %
tau(360 K)/tau(300 K) at fixed i, barrier linear in E: 1.2000
no test failed
```
